# Vacancy-Depletion Width at a Positive Interface in Acceptor-Doped Hafnia: test program

```python
"""
Result under test: mobile oxygen vacancies are depleted from a positive
interface over W = sqrt(eps_r*phi0/(2*pi*N)) in atomic units.
N: density of immobile acceptors of charge -1; eps_r: relative permittivity;
phi0: interface potential relative to the neutral interior.
The full equilibrium Poisson problem tests this width and its thermal
correction. Numerical lengths are in nm and potentials in V.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp
from scipy.optimize import brentq

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
KB_EV = const.k / const.e


def depletion_width(density_cm3, eps_r, potential):
    """Derived width, evaluated in atomic units and returned in nm."""
    density_au = density_cm3 * 1e-21 * BOHR_NM**3
    potential_au = potential / HARTREE_EV
    return np.sqrt(eps_r * potential_au / (2*np.pi*density_au)) * BOHR_NM


def charge_width(density_cm3, eps_r, barrier, temperature, vacancy_charge):
    """Width of a full-density acceptor block with the same total charge."""
    step = KB_EV * temperature / vacancy_charge
    reduced = barrier - step * (1 - np.exp(-barrier/step))
    return depletion_width(density_cm3, eps_r, reduced)


def poisson_curvature(density_cm3, eps_r):
    """Potential curvature of bare acceptors, V/nm^2, from SI constants."""
    return const.e*density_cm3*1e6/(eps_r*const.epsilon_0)*1e-18


def solve_layer(density_cm3, eps_r, barrier, temperature,
                vacancy_charge, length):
    """Solve Poisson's equation with zero field at the far boundary."""
    curvature = poisson_curvature(density_cm3, eps_r)
    thermal = KB_EV * temperature

    def equations(x, y):
        exponent = np.minimum(-vacancy_charge*y[0]/thermal, 50.0)
        return np.vstack((y[1], curvature*(1-np.exp(exponent))))

    def boundaries(left, right):
        return np.array([left[0]-barrier, right[1]])

    # The starting guess only needs the right length scale.
    scale = np.sqrt(2*barrier/curvature)
    mesh = np.linspace(0, length, 500)
    remaining = np.maximum(1-mesh/scale, 0)
    guess = np.vstack((barrier*remaining**2, -2*barrier*remaining/scale))
    result = solve_bvp(equations, boundaries, mesh, guess,
                       tol=1e-7, max_nodes=30000)
    assert result.success, result.message
    return result.sol


def integrated_width(solution, temperature, vacancy_charge, length):
    x = np.linspace(0, length, 20001)
    potential = solution(x)[0]
    net = 1-np.exp(-vacancy_charge*potential/(KB_EV*temperature))
    return simpson(net, x=x)


density = 1e20
eps_r = 25.0
barrier = 0.5
vacancy_charge = 2
anneal = 873.0
film_thickness = 10.0
coercive_field = 1.0
breakdown_field = 4.0
remanent_polarization = 20.0
cation_density = 2.8e22
thermal = KB_EV * anneal
width = depletion_width(density, eps_r, barrier)
curvature = poisson_curvature(density, eps_r)

# Find the block width by integrating the moment of its charge.
def block_drop_error(trial):
    return quad(lambda x: curvature*x, 0, trial)[0] - barrier

block_width = brentq(block_drop_error, 0.1, 20)
assert np.isclose(block_width, width, rtol=1e-7)

# Full solutions test parameter dependence and the thermal correction.
cases = [
    (1e20, 25.0, 0.5, 873.0, 2),
    (1e20, 25.0, 0.5, 300.0, 2),
    (1e20, 25.0, 0.5, 100.0, 2),
    (1e20, 25.0, 0.5, 100.0, 1),
    (8e20, 35.0, 0.3, 500.0, 2),
]
solutions = []
numerical_widths = []
for case in cases:
    length = 4 * depletion_width(*case[:3])
    solution = solve_layer(*case, length)
    measured = integrated_width(solution, case[3], case[4], length)
    assert np.isclose(measured, charge_width(*case), rtol=2e-4)
    solutions.append(solution)
    numerical_widths.append(measured)

shortening = 1-np.array(numerical_widths[:3])/width
assert shortening[0] > shortening[1] > shortening[2] > 0
expected_shortening = KB_EV*100/(2*vacancy_charge*barrier)
assert np.isclose(shortening[2], expected_shortening, rtol=0.02)
assert abs(numerical_widths[3]/width-1) < 0.01

# At low temperature the potential must approach the parabola.
x_cold = np.linspace(0, 2*width, 2001)
parabola = barrier*np.maximum(1-x_cold/width, 0)**2
assert np.max(abs(solutions[2](x_cold)[0]-parabola)) < KB_EV*100

# Read the interior decay length from the full numerical solution.
hot = solutions[0]
density_au = density * 1e-21 * BOHR_NM**3
debye = np.sqrt(eps_r*thermal/HARTREE_EV /
                (4*np.pi*vacancy_charge*density_au))*BOHR_NM
x_tail = np.array([2.0*width, 2.4*width])
tail = hot(x_tail)[0]
measured_debye = (x_tail[1]-x_tail[0])/np.log(tail[0]/tail[1])
assert np.isclose(measured_debye, debye, rtol=0.02)

# Symmetric film in vacancy equilibrium with a neutral reservoir.
film = solve_layer(density, eps_r, barrier, anneal,
                   vacancy_charge, film_thickness/2)
middle = film(film_thickness/2)[0]
step = thermal/vacancy_charge
film_drop = barrier-middle-step*(np.exp(-middle/step)-np.exp(-barrier/step))
assert np.isclose(film(0)[1]**2, 2*curvature*film_drop, rtol=2e-4)

# Random acceptors between ideal screening planes: Fourier-space integral.
def noise_integrand(q):
    return (2*np.tanh(q/2)/q-1/np.cosh(q/2)**2)/(8*q)

noise_factor = (quad(noise_integrand, 1e-5, 60, limit=200)[0]
                + 1/(4*60))/(2*np.pi)

# Independently square and integrate the real-space image-charge potential.
nodes, weights = np.polynomial.legendre.leggauss(80)
images = np.arange(-60, 61)
signs = np.where(images % 2 == 0, 1.0, -1.0)
signs[[0, -1]] *= 0.5
split = np.arccos(0.1)
real_space_factor = 0.0
for start, stop in ((0, split), (split, np.pi/2)):
    angles = start+(nodes+1)*(stop-start)/2
    angle_weights = weights*(stop-start)/2
    for angle, angle_weight in zip(angles, angle_weights):
        radius_max = min(0.5/np.cos(angle), 5.0)
        radius = (nodes+1)*radius_max/2
        radial = radius*np.sin(angle)
        height = radius*np.cos(angle)
        distances = np.sqrt(radial[:, None]**2
                            + (height[:, None]+images)**2)
        green = np.sum(signs/distances, axis=1)/(4*np.pi)
        integrand = 4*np.pi*radius**2*np.sin(angle)*green**2
        real_space_factor += (angle_weight*radius_max/2
                              * np.sum(weights*integrand))
assert np.isclose(real_space_factor, noise_factor, rtol=3e-3)

density_nm3 = density*1e-21
charge_over_eps = const.e/(const.epsilon_0*eps_r)*1e9
potential_noise = charge_over_eps*np.sqrt(density_nm3*width*noise_factor)
interface_field = 20*barrier/width
sheet_charge = const.e*density*width*1e-7*1e6
half_position = brentq(
    lambda x: hot(x)[0]-thermal*np.log(2)/vacancy_charge, 0, 3*width)
electron_gain = np.exp(barrier/thermal)
heavy_density = 0.03*cation_density

print(f"Acceptor density: {density:.1e} cm^-3")
print(f"Relative permittivity: {eps_r:.0f}")
print(f"Interface potential: {barrier:.2f} V")
print(f"Vacancy charge: +{vacancy_charge} e")
print(f"Bulk vacancy density: {density/vacancy_charge:.1e} cm^-3")
print(f"Vacancy energy step: {vacancy_charge*barrier:.2f} eV")
print(f"Bare-acceptor curvature: {curvature:.5f} V/nm^2")
print(f"Depletion width: {width:.3f} nm = {10*width:.2f} angstrom")
print(f"Width from charge moment: {block_width:.3f} nm")
print(f"Interface field, sharp edge: {interface_field:.2f} MV/cm")
print(f"Depletion charge: {sheet_charge:.2f} uC/cm^2")
half_width = depletion_width(density, eps_r, barrier/vacancy_charge)
print(f"Width if vacancy energy is 0.5 eV: {half_width:.2f} nm")
print(f"Anneal temperature, rough: {anneal:.0f} K")
print(f"Thermal energy at anneal: {thermal:.4f} eV")
print(f"Edge-smearing length at anneal: {debye:.3f} nm")
for case, measured in zip(cases[:4], numerical_widths[:4]):
    print(f"Charge width, {case[3]:.0f} K, z={case[4]}: {measured:.3f} nm")
print(f"Width shortening at anneal: {100*shortening[0]:.2f} %")
print(f"Interface field at anneal: {-10*hot(0)[1]:.2f} MV/cm")
for fraction in (0.0, 0.5, 1.0):
    potential = hot(fraction*width)[0]
    ratio = np.exp(-vacancy_charge*potential/thermal)
    simple = barrier*(1-fraction)**2
    print(f"x/W={fraction:.1f}: parabola {simple:.4f} V, full {potential:.4f} V")
    print(f"x/W={fraction:.1f}: vacancies/bulk {ratio:.3g}")
print(f"Half-bulk vacancy position: {half_position:.2f} nm")
print(f"Film thickness, rough: {film_thickness:.1f} nm")
print(f"Two widths / film thickness: {2*width/film_thickness:.3f}")
print(f"Film midpoint potential: {middle:.4f} V")
middle_ratio = np.exp(-vacancy_charge*middle/thermal)
print(f"Film midpoint vacancies/bulk: {middle_ratio:.3f}")
print(f"Coercive field, rough: {coercive_field:.1f} MV/cm")
print(f"Breakdown field, rough: {breakdown_field:.1f} MV/cm")
print(f"Interface/coercive field: {interface_field/coercive_field:.2f}")
print(f"Interface/breakdown field: {interface_field/breakdown_field:.2f}")
print(f"Remanent polarization, rough: {remanent_polarization:.0f} uC/cm^2")
print(f"Polarization/depletion charge: {remanent_polarization/sheet_charge:.2f}")
print(f"Acceptor spacing N^(-1/3): {density_nm3**(-1/3):.2f} nm")
print(f"Mean acceptors in cube W^3: {density_nm3*width**3:.2f}")
print(f"Random-potential factor J: {noise_factor:.5f}")
print(f"Midlayer rms potential noise: {potential_noise:.3f} V")
for other_eps in (20.0, 30.0):
    other_width = depletion_width(density, other_eps, barrier)
    print(f"Width at permittivity {other_eps:.0f}: {other_width:.2f} nm")
print(f"Cation density, rough: {cation_density:.1e} cm^-3")
print(f"Acceptors per cation: {100*density/cation_density:.2f} %")
heavy_width = depletion_width(heavy_density, eps_r, barrier)
print(f"Density at 3% acceptors: {heavy_density:.1e} cm^-3")
print(f"Width at 3% acceptors: {heavy_width:.2f} nm")
print(f"Electron accumulation factor at anneal, Boltzmann: {electron_gain:.0f}")
print(f"Bulk electrons giving n(0)=N, Boltzmann: {density/electron_gain:.1e} cm^-3")
print("all assertions hold")
```

Running it gives:

```
Acceptor density: 1.0e+20 cm^-3
Relative permittivity: 25
Interface potential: 0.50 V
Vacancy charge: +2 e
Bulk vacancy density: 5.0e+19 cm^-3
Vacancy energy step: 1.00 eV
Bare-acceptor curvature: 0.07238 V/nm^2
Depletion width: 3.717 nm = 37.17 angstrom
Width from charge moment: 3.717 nm
Interface field, sharp edge: 2.69 MV/cm
Depletion charge: 5.96 uC/cm^2
Width if vacancy energy is 0.5 eV: 2.63 nm
Anneal temperature, rough: 873 K
Thermal energy at anneal: 0.0752 eV
Edge-smearing length at anneal: 0.721 nm
Charge width, 873 K, z=2: 3.574 nm
Charge width, 300 K, z=2: 3.669 nm
Charge width, 100 K, z=2: 3.701 nm
Charge width, 100 K, z=1: 3.685 nm
Width shortening at anneal: 3.83 %
Interface field at anneal: 2.59 MV/cm
x/W=0.0: parabola 0.5000 V, full 0.5000 V
x/W=0.0: vacancies/bulk 1.69e-06
x/W=0.5: parabola 0.1250 V, full 0.1441 V
x/W=0.5: vacancies/bulk 0.0217
x/W=1.0: parabola 0.0000 V, full 0.0188 V
x/W=1.0: vacancies/bulk 0.606
Half-bulk vacancy position: 3.46 nm
Film thickness, rough: 10.0 nm
Two widths / film thickness: 0.743
Film midpoint potential: 0.0071 V
Film midpoint vacancies/bulk: 0.827
Coercive field, rough: 1.0 MV/cm
Breakdown field, rough: 4.0 MV/cm
Interface/coercive field: 2.69
Interface/breakdown field: 0.67
Remanent polarization, rough: 20 uC/cm^2
Polarization/depletion charge: 3.36
Acceptor spacing N^(-1/3): 2.15 nm
Mean acceptors in cube W^3: 5.14
Random-potential factor J: 0.01989
Midlayer rms potential noise: 0.062 V
Width at permittivity 20: 3.32 nm
Width at permittivity 30: 4.07 nm
Cation density, rough: 2.8e+22 cm^-3
Acceptors per cation: 0.36 %
Density at 3% acceptors: 8.4e+20 cm^-3
Width at 3% acceptors: 1.28 nm
Electron accumulation factor at anneal, Boltzmann: 770
Bulk electrons giving n(0)=N, Boltzmann: 1.3e+17 cm^-3
all assertions hold
```
